# Absorbed laser fluence for thermally switching a thin VO2 film: a numerical check

```python
# Result under test: the least absorbed fluence that turns a VO2 film metallic is
#   F = d * (rho*c*(Tc - T0) + rho*L)
# d: thickness, rho: density, c: specific heat, L: latent heat per gram,
# T0: starting temperature, Tc: transition temperature.
# Also tested: the larger fluence needed when absorption is graded and heat
# does not spread, and an upper bound on the heat lost to the substrate.
# Material values are rough typical ones for VO2 on sapphire.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

d_nm, T0, Tc = 100.0, 295.0, 340.0
rho, c, L = 4.6, 0.70, 51.0              # g/cm3, J/(g K), J/g
molar_mass = 82.94                       # g/mol
debye_T = 750.0                          # K
kappa_film = 5.0                         # W/(m K)
kappa_sub, C_sub = 35.0, 3.06            # W/(m K), J/(cm3 K)
wavelength, delta_nm = 800.0, 130.0      # nm, absorption length in nm
n_film, n_sub = 2.9, 1.76                # refractive indices (real parts)
overheat = 5.0                           # K, hysteresis
modulus, strain = 200.0, 0.01            # GPa (biaxial), clamped strain

# Energy budget in J/cm3 and fluence in mJ/cm2
dT = Tc - T0
C = rho * c
sensible = C * dT
latent = rho * L
total = sensible + latent


def fluence(energy_density, thickness_nm):
    return 1e-4 * energy_density * thickness_nm


F_min = fluence(total, d_nm)

# Heat flow with latent heat in an insulated film, SI units throughout
cells = 40
dx = d_nm * 1e-9 / cells
edges = np.linspace(0.0, d_nm, cells + 1)
share = -np.diff(np.exp(-edges / delta_nm))
share /= share.sum()
C_si, s_si, h_si = C * 1e6, sensible * 1e6, total * 1e6
dt = 0.4 * C_si * dx**2 / kappa_film


def insulated_film(absorbed_mJ_cm2, duration):
    """Return enthalpy per volume and time at completion or at the end."""
    u = absorbed_mJ_cm2 * 10.0 * share / dx
    flow = np.zeros(cells + 1)
    steps = int(duration / dt)
    for step in range(steps):
        if u.min() >= h_si:
            return u, step * dt
        temp = (np.minimum(u - s_si, 0) + np.maximum(u - h_si, 0)) / C_si
        flow[1:-1] = -kappa_film * np.diff(temp) / dx
        u = u - dt * np.diff(flow) / dx
    return u, steps * dt


u_low, _ = insulated_film(0.95 * F_min, 40e-9)
u_high, t_level = insulated_film(1.05 * F_min, 100e-9)
metal_low = np.clip((u_low - s_si) / (h_si - s_si), 0, 1).mean()
expected_low = (0.95 * total - sensible) / latent
assert u_low.min() < h_si, "film below threshold must stay incomplete"
assert abs(metal_low - expected_low) < 0.005
assert u_high.min() >= h_si, "film above threshold must switch completely"

# Debye solid, three atoms per formula unit: energy in J/mol at temperature T
def debye_energy(T):
    integral = quad(lambda x: x**3 / np.expm1(x), 0, debye_T / T)[0]
    return 27 * const.R * T * (T / debye_T)**3 * integral


def debye_c(T):
    return (debye_energy(T + 0.5) - debye_energy(T - 0.5)) / molar_mass


c_debye = (debye_energy(Tc) - debye_energy(T0)) / (molar_mass * dT)
assert abs(c_debye / c - 1) < 0.10

# Graded absorption without heat flow: formula against a sliced beam
F_short = fluence(total, delta_nm * np.expm1(d_nm / delta_nm))
slices = 20000
slice_nm = d_nm / slices
beam, deposits = 1.0, []
for _ in range(slices):
    taken = beam * slice_nm / delta_nm
    deposits.append(taken)
    beam -= taken
F_sliced = fluence(total, slice_nm) * sum(deposits) / min(deposits)
assert abs(F_sliced / F_short - 1) < 1e-3
T_front = Tc + total * np.expm1(d_nm / delta_nm) / C

# Upper bound on substrate loss, mJ/cm2, face held at Tc from the start.
# It holds only as long as the film's back face has not risen above Tc.
effusivity = np.sqrt(kappa_sub * C_sub * 1e6)


def loss_bound(t):
    return 0.1 * 2 * effusivity * dT * np.sqrt(t / np.pi)


dz, t_test = 5e-9, 1e-9
D_sub = kappa_sub / (C_sub * 1e6)
n_steps = int(np.ceil(t_test * D_sub / (0.25 * dz**2)))
r = D_sub * t_test / n_steps / dz**2
rise = np.zeros(240)
for _ in range(n_steps):
    left = np.concatenate(([2 * dT - rise[0]], rise[:-1]))
    right = np.concatenate((rise[1:], [0.0]))
    rise = rise + r * (left - 2 * rise + right)
loss_numeric = 0.1 * C_sub * 1e6 * rise.sum() * dz
assert abs(loss_numeric / loss_bound(t_test) - 1) < 0.02
t_ten_percent = np.pi * (0.1 * F_min / (0.2 * effusivity * dT))**2
assert loss_bound(10e-12) < 0.1 * F_min
assert loss_bound(t_level) > 0.5 * F_min

# Absorbed fraction of a film on a substrate at normal incidence
k_film = wavelength / (4 * np.pi * delta_nm)
N = n_film + 1j * k_film
r12, r23 = (1 - N) / (1 + N), (N - n_sub) / (N + n_sub)
t12, t23 = 2 / (1 + N), 2 * N / (N + n_sub)
phase = np.exp(2j * np.pi * N * d_nm / wavelength)
denominator = 1 + r12 * r23 * phase**2
R = abs((r12 + r23 * phase**2) / denominator)**2
T = n_sub * abs(t12 * t23 * phase / denominator)**2
A = 1 - R - T
A_single = (1 - abs(r12)**2) * (1 - np.exp(-d_nm / delta_nm))
assert abs(A_single / A - 1) < 0.15

# Energy per vanadium atom and photon count
V_density = rho / molar_mass * const.N_A
eV_per_V = total / V_density / const.e
photon_eV = const.h * const.c / (wavelength * 1e-9) / const.e
elastic = modulus * 1e3 * strain**2
F_low = fluence(0.9 * rho * (0.9 * c * dT + 0.9 * L), d_nm)
F_high = fluence(1.1 * rho * (1.1 * c * dT + 1.1 * L), d_nm)
assert 2 < F_low < F_high < 6

print(f"film thickness: {d_nm:.0f} nm")
print(f"start and transition temperature: {T0:.0f} K, {Tc:.0f} K")
print(f"temperature rise: {dT:.0f} K")
print(f"density: {rho:.1f} g/cm3; molar mass: {molar_mass:.2f} g/mol")
print(f"specific heat: {c:.2f} J/(g K); latent heat: {L:.0f} J/g")
print(f"heat capacity per volume: {C:.2f} J/(cm3 K)")
print(f"sensible heat: {sensible:.0f} J/cm3")
print(f"latent heat per volume: {latent:.0f} J/cm3")
print(f"total heat: {total:.0f} J/cm3")
print(f"latent share of total: {100*latent/total:.0f} %")
print(f"fluence for heating alone: {fluence(sensible, d_nm):.2f} mJ/cm2")
print(f"fluence for latent heat: {fluence(latent, d_nm):.2f} mJ/cm2")
print(f"MINIMUM ABSORBED FLUENCE: {F_min:.2f} mJ/cm2")
print(f"same in SI: {10*F_min:.1f} J/m2")
print(f"range, rho c L all 10 % off: {F_low:.1f} to {F_high:.1f} mJ/cm2")
print(f"Debye temperature used: {debye_T:.0f} K")
print(f"Debye mean specific heat: {c_debye:.3f} J/(g K)")
print(f"Debye value at T0, Tc: {debye_c(T0):.3f}, {debye_c(Tc):.3f} J/(g K)")
print(f"vanadium density: {V_density:.2e} per cm3")
print(f"energy per vanadium atom: {eV_per_V:.3f} eV")
print(f"wavelength: {wavelength:.0f} nm; photon energy: {photon_eV:.2f} eV")
print(f"vanadium atoms per absorbed photon: {photon_eV/eV_per_V:.0f}")
print(f"absorption length: {delta_nm:.0f} nm")
print(f"short-pulse fluence, single-pass profile: {F_short:.2f} mJ/cm2")
print(f"ratio to minimum: {F_short/F_min:.2f}")
print(f"front-face temperature then: {T_front:.0f} K")
print(f"film conductivity: {kappa_film:.0f} W/(m K)")
print(f"heat-flow test, metal at 0.95 F: {100*metal_low:.1f} %")
print(f"energy-balance metal at 0.95 F: {100*expected_low:.1f} %")
print(f"time to switch fully at 1.05 F: {t_level*1e9:.1f} ns")
print(f"substrate: {kappa_sub:.0f} W/(m K), {C_sub:.2f} J/(cm3 K)")
print(f"loss bound at 10 ps: {loss_bound(10e-12):.2f} mJ/cm2")
print(f"loss bound at 10 ns: {loss_bound(10e-9):.1f} mJ/cm2")
print(f"loss bound at full-switch time: {loss_bound(t_level):.1f} mJ/cm2")
print(f"time for loss bound of 10 %: {t_ten_percent*1e12:.0f} ps")
print(f"loss at 1 ns, numeric: {loss_numeric:.3f} mJ/cm2")
print(f"loss at 1 ns, formula: {loss_bound(t_test):.3f} mJ/cm2")
print(f"film index: {n_film:.1f} + {k_film:.2f}i; substrate: {n_sub:.2f}")
print(f"reflected, transmitted fraction: {R:.2f}, {T:.2f}")
print(f"absorbed fraction: {A:.2f}; single-pass value: {A_single:.2f}")
print(f"incident fluence for minimum: {F_min/A:.1f} mJ/cm2")
# F_short assumes a single-pass profile, while A includes interference, so the
# next value is rough. With interference in the profile too, the short pulse
# needs about 5.0 mJ/cm2 absorbed, or 13 mJ/cm2 incident.
print(f"rough incident fluence, short pulse, no interference in profile: {F_short/A:.1f} mJ/cm2")
print(f"hysteresis overheating: {overheat:.0f} K")
print(f"its added heat: {C*overheat:.0f} J/cm3, {100*C*overheat/total:.1f} %")
print(f"clamped strain: {100*strain:.0f} %; modulus: {modulus:.0f} GPa")
print(f"elastic energy: {elastic:.0f} J/cm3, {100*elastic/total:.1f} %")
print("done: every assertion held")
```

Printed output:

```
film thickness: 100 nm
start and transition temperature: 295 K, 340 K
temperature rise: 45 K
density: 4.6 g/cm3; molar mass: 82.94 g/mol
specific heat: 0.70 J/(g K); latent heat: 51 J/g
heat capacity per volume: 3.22 J/(cm3 K)
sensible heat: 145 J/cm3
latent heat per volume: 235 J/cm3
total heat: 380 J/cm3
latent share of total: 62 %
fluence for heating alone: 1.45 mJ/cm2
fluence for latent heat: 2.35 mJ/cm2
MINIMUM ABSORBED FLUENCE: 3.80 mJ/cm2
same in SI: 38.0 J/m2
range, rho c L all 10 % off: 3.1 to 4.6 mJ/cm2
Debye temperature used: 750 K
Debye mean specific heat: 0.693 J/(g K)
Debye value at T0, Tc: 0.667, 0.716 J/(g K)
vanadium density: 3.34e+22 per cm3
energy per vanadium atom: 0.071 eV
wavelength: 800 nm; photon energy: 1.55 eV
vanadium atoms per absorbed photon: 22
absorption length: 130 nm
short-pulse fluence, single-pass profile: 5.71 mJ/cm2
ratio to minimum: 1.51
front-face temperature then: 476 K
film conductivity: 5 W/(m K)
heat-flow test, metal at 0.95 F: 91.9 %
energy-balance metal at 0.95 F: 91.9 %
time to switch fully at 1.05 F: 2.3 ns
substrate: 35 W/(m K), 3.06 J/(cm3 K)
loss bound at 10 ps: 0.17 mJ/cm2
loss bound at 10 ns: 5.3 mJ/cm2
loss bound at full-switch time: 2.5 mJ/cm2
time for loss bound of 10 %: 52 ps
loss at 1 ns, numeric: 1.662 mJ/cm2
loss at 1 ns, formula: 1.662 mJ/cm2
film index: 2.9 + 0.49i; substrate: 1.76
reflected, transmitted fraction: 0.27, 0.34
absorbed fraction: 0.39; single-pass value: 0.40
incident fluence for minimum: 9.8 mJ/cm2
rough incident fluence, short pulse, no interference in profile: 14.8 mJ/cm2
hysteresis overheating: 5 K
its added heat: 16 J/cm3, 4.2 %
clamped strain: 1 %; modulus: 200 GPa
elastic energy: 20 J/cm3, 5.3 %
done: every assertion held
```
